\section*{How hot does a current-carrying contact get?}

\textbf{Lecturer:} Two blocks of one metal meet at a narrow neck and carry a steady current. The far face of one block is held at potential $0$, that of the other at $V>0$, and both faces are at temperature $T_0$. All other surfaces pass neither charge nor heat. The neck is much wider than the inelastic scattering length, so a local temperature $T$ exists. The conductivity $\sigma=1/\rho$ and the thermal conductivity $\kappa$ are positive functions of $T$ alone, and thermoelectric terms are left out. We want the highest temperature $T_m$.

\textbf{Student:} You haven't given me the shape of the neck. Without it I can't solve for anything.

\textbf{Lecturer:} Then let's see how far we get without it.

\subsection*{Problem 1: One equation for heat and charge}

\textbf{Lecturer:} With $\mathbf J=-\sigma\nabla\varphi$, charge conservation and the heat balance read
\begin{equation}
\nabla\cdot(\sigma\nabla\varphi)=0,\qquad
\nabla\cdot(\kappa\nabla T)+\sigma|\nabla\varphi|^2=0 .
\label{eq:balance}
\end{equation}
Define
\begin{equation}
\Theta(T)=\int_{T_0}^{T}\rho(T')\,\kappa(T')\,dT' .
\label{eq:theta}
\end{equation}
Combine the two balances into a single divergence.

\textbf{Solution.}

\textbf{Student:} The chain rule gives $\nabla\Theta=\rho\kappa\nabla T$, so $\kappa\nabla T=\sigma\nabla\Theta$. But the Joule term is a square, not a divergence.

\textbf{Lecturer:} Use charge conservation on it:
\begin{equation}
\nabla\cdot(\sigma\varphi\nabla\varphi)
=\sigma|\nabla\varphi|^2+\varphi\,\nabla\cdot(\sigma\nabla\varphi)
=\sigma|\nabla\varphi|^2 .
\end{equation}
Since $\varphi\nabla\varphi=\nabla(\varphi^2/2)$, the heat balance becomes
\begin{equation}
\nabla\cdot\left[\sigma\nabla\left(\Theta+\frac{\varphi^2}{2}\right)\right]=0 .
\label{eq:single}
\end{equation}

\subsection*{Problem 2: Temperature as a function of potential}

\textbf{Lecturer:} Show that, whatever the shape of the conductor,
\begin{equation}
\Theta=\frac{\varphi\,(V-\varphi)}{2}.
\label{eq:profile}
\end{equation}

\textbf{Solution.}

\textbf{Student:} I can check that this satisfies the equations. That doesn't exclude some other temperature field. After all, $\sigma$ depends on the unknown $T$.

\textbf{Lecturer:} Take any solution $(\varphi,T)$ and form the difference
\begin{equation}
u=\Theta+\frac{\varphi^2}{2}-\frac{V\varphi}{2}.
\end{equation}
Equation~\eqref{eq:single} and charge conservation give $\nabla\cdot(\sigma\nabla u)=0$, where $\sigma$ is the conductivity field of that same solution. What is $u$ on the boundary?

\textbf{Student:} On both end faces $\Theta=0$. With $\varphi=0$ or $\varphi=V$ I get $u=0$. On the insulated surfaces the normal derivatives of $\varphi$ and $T$ vanish, hence that of $u$ as well.

\textbf{Lecturer:} Multiply $\nabla\cdot(\sigma\nabla u)=0$ by $u$ and integrate by parts over the conductor:
\begin{equation}
\int\sigma|\nabla u|^2\,d^3r=\oint u\,\sigma\,\frac{\partial u}{\partial n}\,dS=0 .
\end{equation}
Because $\sigma>0$, $u$ is constant in the connected conductor, and the end faces fix that constant at zero. This is equation~\eqref{eq:profile}.

\subsection*{Problem 3: The peak temperature}

\textbf{Lecturer:} Find the relation between $V$ and $T_m$, and say where the peak lies.

\textbf{Solution.}

\textbf{Student:} Completing the square,
\begin{equation}
\Theta=\frac{V^2}{8}-\frac12\left(\varphi-\frac V2\right)^2 .
\end{equation}
The potential is continuous and runs from $0$ to $V$, so it takes the value $V/2$ somewhere. Since $\rho\kappa>0$, $\Theta$ grows with $T$, and the largest $\Theta$ belongs to $T_m$:
\begin{equation}
\frac{V^2}{8}=\int_{T_0}^{T_m}\rho\kappa\,dT .
\label{eq:kohlrausch}
\end{equation}
I still object. A smaller neck at the same voltage has a higher current density, so it must run hotter.

\textbf{Lecturer:} Shrink every length by a factor $s$. At fixed $V$ the gradient of $\varphi$ grows by $s$, so the Joule heat per volume grows by $s^2$. The conduction term $\nabla\cdot(\kappa\nabla T)$ contains two derivatives and also grows by $s^2$. The same temperatures, moved to the scaled positions, solve the balance again.

\textbf{Student:} Then at least the hottest place is the narrowest one.

\textbf{Lecturer:} Test that on a cone cut by spheres of radii $a<b$ about its apex, with constant $\sigma$ and the end faces at $r=a$ and $r=b$. The potential is
\begin{equation}
\varphi(r)=V\,\frac{1/a-1/r}{1/a-1/b},
\end{equation}
and it equals $V/2$ at
\begin{equation}
r=\frac{2ab}{a+b}>a .
\end{equation}
The narrowest section, $r=a$, is an end face and sits at $T_0$. The peak lies on the equipotential $V/2$, wherever the shape puts it.

\subsection*{Problem 4: Bringing in the Wiedemann--Franz law}

\textbf{Lecturer:} Let degenerate electrons carry all the heat and scatter elastically. The Wiedemann--Franz law then holds with the Sommerfeld value of the Lorenz number,
\begin{equation}
\rho\kappa=LT,\qquad L=\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2 .
\end{equation}
Find $T_m$.

\textbf{Solution.}

\textbf{Student:} The integral in equation~\eqref{eq:kohlrausch} is $L(T_m^2-T_0^2)/2$. Therefore
\begin{equation}
T_m^2=T_0^2+\frac{V^2}{4L}.
\label{eq:tm}
\end{equation}
The resistivity has dropped out entirely. That looks suspicious.

\textbf{Lecturer:} Then check it on a case where you can solve for the temperature directly.

\subsection*{Problem 5: A check on a uniform wire}

\textbf{Lecturer:} A uniform wire occupies $-\ell\le x\le\ell$, with insulated sides and both ends at $T_0$. Its resistivity is $\rho=\beta T$ with constant $\beta>0$. Find $T(x)$ and the voltage for a current density of magnitude $J$, without using equation~\eqref{eq:profile}.

\textbf{Solution.}

\textbf{Student:} The Wiedemann--Franz law makes $\kappa=L/\beta$ constant. The heat balance is
\begin{equation}
\frac{L}{\beta}\,\frac{d^2T}{dx^2}+\beta TJ^2=0
\quad\Longrightarrow\quad
\frac{d^2T}{dx^2}=-k^2T,\qquad k=\frac{\beta J}{\sqrt L}.
\end{equation}
So $T=T_m\cos(kx-\delta)$. Why should $\delta$ vanish?

\textbf{Lecturer:} The temperature is positive throughout, so the wire fits between two neighbouring zeros of the cosine and $2k\ell<\pi$. Equal end temperatures require $\sin(k\ell)\sin\delta=0$, which leaves $\delta=0$ for a positive temperature. Now integrate the field.

\textbf{Student:}
\begin{equation}
T_0=T_m\cos k\ell,\qquad
V=\int_{-\ell}^{\ell}\beta TJ\,dx=2\sqrt L\,T_m\sin k\ell .
\end{equation}
Squaring gives $V^2=4L(T_m^2-T_0^2)$, which is equation~\eqref{eq:tm}. But $\beta$ and $\ell$ must matter for something.

\textbf{Lecturer:} Divide the two results:
\begin{equation}
\tan k\ell=\frac{V}{2\sqrt L\,T_0}
\quad\Longrightarrow\quad
J=\frac{\sqrt L}{\beta\ell}\,\arctan\frac{V}{2\sqrt L\,T_0}.
\end{equation}
At given $V$ and $T_0$, they set the current density and leave the peak temperature alone.

\subsection*{Problem 6: The melting voltage of a metal contact}

\textbf{Lecturer:} Two wiring lines of a model metal touch at a neck that meets all the premises above, including those of the Wiedemann--Franz law. The far ends are at $T_0=300$~K, and the metal has an assumed melting temperature $T_s=1400$~K. At what voltage does the hottest point reach $T_s$? How hot is it at half that voltage?

\textbf{Solution.}

\textbf{Student:} Setting $T_m=T_s$ in equation~\eqref{eq:tm},
\begin{equation}
V_s=2\sqrt{L\,(T_s^2-T_0^2)} .
\end{equation}
With $\sqrt L=0.156$~mV/K this gives $V_s=0.427$~V. For the second part, half the voltage means a quarter of $V^2$, so a quarter of the temperature rise. That makes 575~K.

\textbf{Lecturer:} That would follow from equation~\eqref{eq:kohlrausch} if $\rho\kappa$ were constant. Here $\rho\kappa=LT$, so what shrinks to a quarter is the difference of the squares:
\begin{equation}
T_m^2=T_0^2+\frac{T_s^2-T_0^2}{4}.
\end{equation}

\textbf{Student:} Then $T_m=747$~K, hotter than my guess. And the melting voltage needed neither the area of the neck nor the resistivity.

\textbf{Lecturer:} Within these premises, $T_0$, $T_s$ and $L$ fix it. For this model contact it is 0.427~V, whatever the shape of the neck.